# Fragile-to-strong crossover: fast crystallization and slower retention loss above Tg: a numerical check

```python
"""
Result under test: at equal glass transition Tg and equal melt viscosity, a
liquid that is strong (Arrhenius) between Tg and Tx and fragile above Tx
crystallizes in nanoseconds when hot, yet loses lifetime more slowly on heating
just above Tg than a liquid that is fragile throughout. For fully
relaxed liquids extrapolated below Tg the order of the lifetimes reverses. All
lifetimes here assume the relaxed liquid; a glass quenched at 1e11 K/s instead
falls out of equilibrium near 615 K, on the fragile branch.

Symbols: beta = 1/(kB T) in 1/eV; eta = viscosity in Pa s; E = d ln(eta)/d beta
in eV; m = E/(kB Tg ln 10) = fragility; a = atomic jump length and diameter;
h = heat of fusion per atom; x = h (beta - beta_melt) = driving force / (kB T).
Growth speed u = kB T (1 - exp(-x)) / (3 pi a^2 eta); lifetime t = depth / u.
All material parameters are rough, round model inputs.
"""
import numpy as np
from scipy.constants import k, e
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar

kB = k / e
T_g, T_m, T_x = 440.0, 810.0, 520.0
eta_g, eta_m, eta_inf = 1e12, 1e-3, 1e-4
m_strong = 30.0
h = 0.17
a = 0.30e-9
depth = 5e-9
year = 365.25 * 86400


def beta(T):
    return 1.0 / (kB * T)


b_g, b_m, b_x = beta(T_g), beta(T_m), beta(T_x)
E_s = m_strong * np.log(10) * kB * T_g


def fragile_constants(b, ln_eta):
    """K, C of ln(eta/eta_inf) = K beta exp(C beta) through melt and (b, ln_eta)."""
    L1, L2 = np.log(eta_m / eta_inf), ln_eta - np.log(eta_inf)
    C = np.log(L2 * b_m / (L1 * b)) / (b - b_m)
    return L1 / (b_m * np.exp(C * b_m)), C


def ln_eta_branch(T, K, C):
    return np.log(eta_inf) + K * beta(T) * np.exp(C * beta(T))


def barrier(b, K, C):
    return K * np.exp(C * b) * (1 + C * b)


def strong(T):
    return np.log(eta_g) - E_s * (b_g - beta(T))


K_f, C_f = fragile_constants(b_g, np.log(eta_g))
K_h, C_h = fragile_constants(b_x, strong(T_x))


def fragile(T):
    return ln_eta_branch(T, K_f, C_f)


def high_branch(T):
    return ln_eta_branch(T, K_h, C_h)


def crossover(T):
    return np.where(np.asarray(T) < T_x, strong(T), high_branch(T))


def pure_arrhenius(T):
    return np.log(eta_inf) + np.log(eta_g / eta_inf) * beta(T) / b_g


def ln_time(T, liquid):
    x = h * (beta(T) - b_m)
    return (np.log(3 * np.pi * a**2 * depth / (k * T)) + liquid(T)
            - np.log(-np.expm1(-x)))


def life(T, liquid):
    return float(np.exp(ln_time(T, liquid)))


def fastest(liquid):
    r = minimize_scalar(lambda T: float(ln_time(T, liquid)),
                        bounds=(600.0, T_m - 0.01), method="bounded",
                        options={"xatol": 1e-6})
    return r.x, float(np.exp(r.fun))


def temperature_for(t, log_life):
    return brentq(lambda T: float(log_life(T)) - np.log(t), 300.0, 519.0)


def slope_in_beta(f, T, step=1e-4):
    b = beta(T)
    return float(f(1 / (kB * (b + step))) - f(1 / (kB * (b - step)))) / (2 * step)


# --- growth law from the master equation of a hopping interface ---
def walk_moments(x, time, half=60):
    n = 2 * half + 1
    back = np.exp(-x)
    M = np.diag(np.ones(n - 1), -1) + back * np.diag(np.ones(n - 1), 1)
    M -= np.diag(M.sum(axis=0))
    p = expm(M * time)[:, half]
    s = np.arange(n) - half
    mean = p @ s
    return mean, p @ s**2 - mean**2


D_unit = walk_moments(0.0, 5.0)[1] / (2 * 5.0)
for x_test in (0.2, 2.0):
    drift = walk_moments(x_test, 5.0)[0] / 5.0
    assert abs(drift - D_unit * (1 - np.exp(-x_test))) < 1e-8

# --- barriers: formula against finite differences ---
for T in (450.0, 600.0, 750.0):
    assert abs(slope_in_beta(fragile, T) - barrier(beta(T), K_f, C_f)) < 1e-5
for T in (560.0, 750.0):
    assert abs(slope_in_beta(crossover, T) - barrier(beta(T), K_h, C_h)) < 1e-5
assert abs(slope_in_beta(crossover, 470.0) - E_s) < 1e-5
E_frag_g = barrier(b_g, K_f, C_f)
E_above = barrier(b_x, K_h, C_h)
assert E_above > E_s and E_frag_g > E_s

# --- equal barrier budget between melt and glass transition ---
budget = np.log(eta_g / eta_m)
area_frag = quad(barrier, b_m, b_g, args=(K_f, C_f))[0]
area_high = quad(barrier, b_m, b_x, args=(K_h, C_h))[0]
assert abs(area_frag - budget) < 1e-8
assert abs(area_high + E_s * (b_g - b_x) - budget) < 1e-8
E_mean = budget / (b_g - b_m)
E_mean_high = area_high / (b_x - b_m)
assert E_s < E_mean < E_mean_high
assert strong(T_m) > np.log(eta_m)
# a strong branch steeper than the mean barrier, continued to Tm, falls below
# eta_m; that alone does not make its fastest crystallization as short
E_steep = 37 * np.log(10) * kB * T_g
assert E_steep > E_mean
assert np.log(eta_g) - E_steep * (b_g - b_m) < np.log(eta_m)

# --- temperature sensitivity of the lifetime ---
def time_barrier(T, E):
    return E + kB * T - h / np.expm1(h * (beta(T) - b_m))


for T, liquid, E in ((450.0, crossover, E_s),
                     (450.0, fragile, barrier(beta(450.0), K_f, C_f)),
                     (700.0, crossover, barrier(beta(700.0), K_h, C_h))):
    numeric = slope_in_beta(lambda y: ln_time(y, liquid), T)
    assert abs(numeric - time_barrier(T, E)) < 1e-5


def kelvin_per_decade(liquid):
    target = ln_time(T_g, liquid) - np.log(10)
    return brentq(lambda T: float(ln_time(T, liquid) - target), T_g, 500.0) - T_g


dec_x, dec_f = kelvin_per_decade(crossover), kelvin_per_decade(fragile)
est_x = np.log(10) * kB * T_g**2 / E_s
est_f = np.log(10) * kB * T_g**2 / E_frag_g
assert abs(dec_x / est_x - 1) < 0.1 and abs(dec_f / est_f - 1) < 0.1

# --- lifetime ratio and its reversal at Tg ---
for T in (400.0, 480.0):
    integral = quad(lambda b: barrier(b, K_f, C_f) - E_s, beta(T), b_g)[0]
    direct = np.log(life(T, crossover) / life(T, fragile))
    assert abs(integral - direct) < 1e-7
T_up, T_down = np.linspace(T_g + 1, T_m - 1, 600), np.linspace(350, T_g - 1, 200)
assert np.all(crossover(T_up) > fragile(T_up))
assert np.all(crossover(T_down) < fragile(T_down))

# --- fastest crystallization ---
T_set, t_set = fastest(crossover)
T_root = brentq(lambda T: time_barrier(T, barrier(beta(T), K_h, C_h)), 600, 809)
assert abs(T_root - T_set) < 0.01
T_fr, t_fr = fastest(fragile)
T_st, t_st = fastest(strong)
T_pa, t_pa = fastest(pure_arrhenius)
assert t_fr < t_set < 2e-8 and t_st > 10 * t_set and t_pa > 1e4 * t_set

# --- same high-temperature branch, with and without crossover ---
T_g_cont = brentq(lambda T: high_branch(T) - np.log(eta_g), 400.0, T_x)
T_low = np.linspace(400, T_x - 1, 200)
assert T_g_cont > T_g and np.all(high_branch(T_low) > strong(T_low))

hour_x = temperature_for(3600, lambda T: ln_time(T, crossover))
hour_f = temperature_for(3600, lambda T: ln_time(T, fragile))
ten_x = temperature_for(10 * year, lambda T: ln_time(T, crossover))
ten_f = temperature_for(10 * year, lambda T: ln_time(T, fragile))
assert hour_x > hour_f and ten_x < ten_f

# --- neglected effects ---
xi = 0.7          # rough exponent of D/T ~ eta^(-xi), matched at the melt


def ln_time_dec(T, liquid):
    return ln_time(T, liquid) - (1 - xi) * (liquid(T) - np.log(eta_m))


dec_hour = [temperature_for(3600, lambda T, q=q: ln_time_dec(T, q))
            for q in (crossover, fragile)]
G = 1e10          # rough shear modulus, Pa
T_h = 460.0
relax = [float(np.exp(q(T_h))) / G for q in (crossover, fragile)]
dec_life = [float(np.exp(ln_time_dec(T_h, q))) for q in (crossover, fragile)]
quench = 1e11     # rough cooling rate of a small cell, K/s
T_freeze = brentq(lambda T: np.log(quench * np.exp(high_branch(T)) / G
                  * barrier(beta(T), K_h, C_h) / (kB * T**2)), 525.0, 805.0)
regrowth = quad(lambda T: depth / life(T, crossover), T_g, T_m - 1e-6,
                points=[T_x, T_set], limit=200)[0]


def nuclei(T, sigma):
    x = h * (beta(T) - b_m)
    work = 16 * np.pi * sigma**3 / (3 * (x * k * T / a**3)**2)
    return ((2 * depth / a)**3 * (depth / a) / (-np.expm1(-x))
            * np.exp(-work / (k * T)))


def weaker_drive(T):
    x = h * (beta(T) - b_m)
    return np.expm1(-x * 2 * T / (T + T_m)) / np.expm1(-x)


def rounding(T):
    """Viscosity factor when the fluidities of both branches add."""
    return float(np.exp(-np.logaddexp(-strong(T), -high_branch(T)) - crossover(T)))


def set_time_for(Tx):
    K, C = fragile_constants(beta(Tx), strong(Tx))
    return fastest(lambda T: ln_eta_branch(T, K, C))[1]


print(f"Tg, Tx, Tm: {T_g:.0f}, {T_x:.0f}, {T_m:.0f} K")
print(f"viscosity at Tg, Tm, infinite T: {eta_g:.0e}, {eta_m:.0e}, {eta_inf:.0e} Pa s")
print(f"heat of fusion: {h:.2f} eV/atom; jump length: {a*1e9:.2f} nm")
print(f"growth depth: {depth*1e9:.0f} nm")
print(f"fragility at Tg, crossover / fragile: {m_strong:.0f} / "
      f"{E_frag_g/(np.log(10)*kB*T_g):.1f}")
print(f"barrier at Tg, crossover / fragile: {E_s:.2f} / {E_frag_g:.2f} eV")
print(f"barrier just above Tx, crossover liquid: {E_above:.2f} eV")
print(f"fragile branch K, C (crossover liquid): {K_h:.5f}, {C_h:.4f} eV")
print(f"fragile liquid K, C: {K_f:.5f}, {C_f:.4f} eV")
print(f"beta at Tm, Tx, Tg: {b_m:.2f}, {b_x:.2f}, {b_g:.2f} 1/eV")
print(f"budget ln(eta_g/eta_m): {budget:.2f}")
print(f"budget spent Tg to Tx / Tx to Tm: {E_s*(b_g-b_x):.2f} / {area_high:.2f}")
print(f"mean barrier Tg-Tm / Tx-Tm: {E_mean:.2f} / {E_mean_high:.2f} eV")
print(f"viscosity at Tx, crossover liquid: {np.exp(strong(T_x)):.2e} Pa s")
print(f"strong branch continued to Tm: {np.exp(strong(T_m)):.2e} Pa s")
print("fastest crystallization (temperature, time):")
print(f"  crossover: {T_set:.0f} K, {t_set*1e9:.1f} ns")
print(f"  fragile: {T_fr:.0f} K, {t_fr*1e9:.1f} ns")
print(f"  strong branch continued: {T_st:.0f} K, {t_st*1e9:.0f} ns")
print(f"  pure Arrhenius, common limit: {T_pa:.0f} K, {t_pa:.2e} s")
print(f"top growth speed, crossover: {depth/t_set:.2f} m/s")
print(f"viscosity there: {np.exp(crossover(T_set)):.2e} Pa s")
print("lifetimes: crossover / fragile / pure Arrhenius")
for T in (440.0, 460.0, 480.0, 500.0):
    print(f"  {T:.0f} K: {life(T, crossover):.2e} / {life(T, fragile):.2e} / "
          f"{life(T, pure_arrhenius):.2e} s")
print(f"lifetime ratio crossover/fragile at 460 K: "
      f"{life(T_h, crossover)/life(T_h, fragile):.0f}")
print(f"heating per lost decade from Tg: {dec_x:.1f} / {dec_f:.1f} K")
print(f"  simple estimate: {est_x:.1f} / {est_f:.1f} K")
print(f"one-hour temperature, crossover / fragile: {hour_x:.1f} / {hour_f:.1f} K")
print(f"ten-year temperature, crossover / fragile: {ten_x:.1f} / {ten_f:.1f} K")
print(f"life at 358 K: {life(358., crossover)/year:.1e} / "
      f"{life(358., fragile)/year:.1e} years")
print(f"life at 533 K: {life(533., crossover):.1e} / {life(533., fragile):.1e} s")
print(f"Tg of the high branch without crossover: {T_g_cont:.1f} K")
print(f"Stokes-Einstein breakdown, exponent {xi:.1f}:")
print(f"  life at Tg: {np.exp(ln_time_dec(T_g, crossover)):.1f} s")
print(f"  life at 460 K, crossover / fragile: {dec_life[0]:.2e} / {dec_life[1]:.2e} s")
print(f"  one-hour growth temperature, relaxed liquid (not retention of the glass): {dec_hour[0]:.1f} / {dec_hour[1]:.1f} K")
print(f"  time at {T_set:.0f} K: {np.exp(ln_time_dec(T_set, crossover))*1e9:.1f} ns")
print(f"relaxation time at 460 K (G = {G/1e9:.0f} GPa): {relax[0]:.2e} / {relax[1]:.2e} s")
print(f"glass quenched at {quench:.0e} K/s freezes near: {T_freeze:.0f} K")
print(f"regrowth during that quench: {regrowth/quench*1e9:.2f} nm")
print(f"cooling rate for {depth*1e9:.0f} nm regrowth: {regrowth/depth:.1e} K/s")
print(f"nuclei per cell in growth time, 460 K, 0.06 J/m2 (about one per atom, beyond classical theory): {nuclei(T_h, 0.06):.1e}")
print(f"  same with 0.10 J/m2: {nuclei(T_h, 0.10):.1e}")
print(f"  at {T_set:.0f} K with 0.06 J/m2: {nuclei(T_set, 0.06):.1e}")
print(f"speed factor, weaker drive, at Tg / {T_set:.0f} K: "
      f"{weaker_drive(T_g):.2f} / {weaker_drive(T_set):.2f}")
print(f"viscosity factor, rounded crossover, 460 K / Tx / {T_set:.0f} K: "
      f"{rounding(T_h):.3f} / {rounding(T_x):.2f} / {rounding(T_set):.3f}")
print(f"fastest time if Tx is 480 / 560 K: {set_time_for(480.)*1e9:.1f} / "
      f"{set_time_for(560.)*1e9:.1f} ns")
print("finished without a failed check")
```

Output:

```
Tg, Tx, Tm: 440, 520, 810 K
viscosity at Tg, Tm, infinite T: 1e+12, 1e-03, 1e-04 Pa s
heat of fusion: 0.17 eV/atom; jump length: 0.30 nm
growth depth: 5 nm
fragility at Tg, crossover / fragile: 30 / 91.7
barrier at Tg, crossover / fragile: 2.62 / 8.01 eV
barrier just above Tx, crossover liquid: 7.70 eV
fragile branch K, C (crossover liquid): 0.00454, 0.2489 eV
fragile liquid K, C: 0.01228, 0.1795 eV
beta at Tm, Tx, Tg: 14.33, 22.32, 26.37 1/eV
budget ln(eta_g/eta_m): 34.54
budget spent Tg to Tx / Tx to Tm: 10.63 / 23.91
mean barrier Tg-Tm / Tx-Tm: 2.87 / 2.99 eV
viscosity at Tx, crossover liquid: 2.42e+07 Pa s
strong branch continued to Tm: 1.98e-02 Pa s
fastest crystallization (temperature, time):
  crossover: 762 K, 6.1 ns
  fragile: 751 K, 4.9 ns
  strong branch continued: 790 K, 333 ns
  pure Arrhenius, common limit: 775 K, 4.62e-01 s
top growth speed, crossover: 0.82 m/s
viscosity there: 2.14e-03 Pa s
lifetimes: crossover / fragile / pure Arrhenius
  440 K: 8.02e+05 / 8.02e+05 / 8.02e+05 s
  460 K: 3.93e+04 / 2.27e+02 / 1.60e+05 s
  480 K: 2.49e+03 / 6.05e-01 / 3.66e+04 s
  500 K: 1.98e+02 / 7.50e-03 / 9.48e+03 s
lifetime ratio crossover/fragile at 460 K: 173
heating per lost decade from Tg: 15.1 / 5.0 K
  simple estimate: 14.7 / 4.8 K
one-hour temperature, crossover / fragile: 477.2 / 452.5 K
ten-year temperature, crossover / fragile: 405.2 / 428.8 K
life at 358 K: 2.1e+05 / 4.1e+40 years
life at 533 K: 4.0e-01 / 4.9e-05 s
Tg of the high branch without crossover: 494.2 K
Stokes-Einstein breakdown, exponent 0.7:
  life at Tg: 25.3 s
  life at 460 K, crossover / fragile: 3.06e+00 / 8.30e-02 s
  one-hour growth temperature, relaxed liquid (not retention of the glass): 399.4 / 426.9 K
  time at 762 K: 4.8 ns
relaxation time at 460 K (G = 10 GPa): 4.96e+00 / 2.87e-02 s
glass quenched at 1e+11 K/s freezes near: 615 K
regrowth during that quench: 0.75 nm
cooling rate for 5 nm regrowth: 1.5e+10 K/s
nuclei per cell in growth time, 460 K, 0.06 J/m2 (about one per atom, beyond classical theory): 3.6e+04
  same with 0.10 J/m2: 6.8e-01
  at 762 K with 0.06 J/m2: 3.8e-36
speed factor, weaker drive, at Tg / 762 K: 0.88 / 0.97
viscosity factor, rounded crossover, 460 K / Tx / 762 K: 1.000 / 0.50 / 0.990
fastest time if Tx is 480 / 560 K: 5.4 / 6.8 ns
finished without a failed check
```
